# Back-gate control of threshold in fully depleted silicon-on-insulator transistors: a numerical check

```python
"""
Threshold sensitivity to back-gate voltage in a fully depleted SOI n-channel transistor.
Result under test, for a depleted back interface and a fixed front surface potential:
    dV_T/dV_G2 = - Cs*C2 / (C1*(Cs + C2))
C1, Cs, C2 : capacitances per area of front oxide, silicon film, buried oxide (BOX)
u1, u2     : front and back gate voltages counted from their flat-band values
psi1, psi2 : front and back surface potentials, zero in neutral film material
psi_T      : front surface potential at threshold, 2*phi_F
Independent side: finite-volume Poisson solution through all layers, with a root
search for threshold; Schroedinger levels for the effect of finite channel depth.
SI units inside the program; engineering units in the printed lines.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q, hbar, m_e = const.e, const.hbar, const.m_e
nm = 1e-9
temperature = 300.0
v_th = const.k * temperature / q
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
n_i = 1e16                      # m^-3, round value for silicon at 300 K
t_ox, t_si, t_box = 5 * nm, 40 * nm, 100 * nm
N_A = 2e23                      # m^-3
gate_length = 1000 * nm
psi_T = 2 * v_th * np.log(N_A / n_i)


def capacitances(t1, ts, t2):
    return eps_ox / t1, eps_si / ts, eps_ox / t2


def sensitivity(c1, cs, c2, c_trap=0.0):
    """Magnitude of dV_T/dV_G2."""
    return cs * c2 / (c1 * (cs + c2 + c_trap))


def build_stack(t1, ts, t2, doping, plate=None):
    """Mesh of gate oxide, film, BOX and, if wanted, a p-type substrate.
    plate = (doping, thickness, mesh stretching)."""
    layers = [(np.full(10, t1 / 10), eps_ox, 0.0, False),
              (np.full(400, ts / 400), eps_si, doping, False),
              (np.full(20, t2 / 20), eps_ox, 0.0, False)]
    if plate is not None:
        n_plate, depth, stretch = plate
        edges = depth * (np.geomspace(1, stretch, 301) - 1) / (stretch - 1)
        layers.append((np.diff(edges), eps_si, n_plate, True))
    h = np.concatenate([layer[0] for layer in layers])
    eps = np.concatenate([np.full(len(layer[0]), layer[1]) for layer in layers])
    fixed = np.zeros(len(h) + 1)        # acceptor charge magnitude per area
    minority = np.zeros(len(h) + 1)     # neutral electron/hole ratio
    in_plate = np.zeros(len(h) + 1, dtype=bool)
    start = 0
    for widths, _, dop, is_plate in layers:
        stop = start + len(widths)
        if dop > 0:
            fixed[start:stop] += q * dop * widths / 2
            fixed[start + 1:stop + 1] += q * dop * widths / 2
            minority[start:stop + 1] = (n_i / dop) ** 2
        if is_plate:
            in_plate[start:stop + 1] = True
        start = stop
    return dict(h=h, eps=eps, c=eps / h, fixed=fixed, minority=minority,
                plate=in_plate, front=10, back=410)


def solve_poisson(stack, u1, u2, carriers=True, c_trap=0.0):
    c, fixed, back = stack["c"], stack["fixed"], stack["back"]
    psi = np.where(stack["plate"], u2, 0.5)
    psi[0], psi[-1] = u1, u2
    reference = np.where(stack["plate"], u2, 0.0)
    semiconductor = fixed[1:-1] > 0
    for _ in range(400):
        if carriers:
            y = np.clip((psi - reference) / v_th, -80, 80)
            holes, electrons = np.exp(-y), stack["minority"] * np.exp(y)
            charge = fixed * (holes - electrons - 1)
            slope = -fixed * (holes + electrons) / v_th
        else:
            charge, slope = -fixed, np.zeros_like(fixed)
        charge[back] -= c_trap * psi[back]
        slope[back] -= c_trap
        residual = (c[1:] * (psi[2:] - psi[1:-1])
                    - c[:-1] * (psi[1:-1] - psi[:-2]) + charge[1:-1])
        band = np.zeros((3, len(residual)))
        band[0, 1:] = -c[1:-1]
        band[1] = c[1:] + c[:-1] - slope[1:-1]
        band[2, :-1] = -c[1:-1]
        step = solve_banded((1, 1), band, residual)
        size = np.max(np.abs(step))
        if carriers:
            step = np.where(semiconductor, np.clip(step, -0.1, 0.1), step)
        psi[1:-1] += step
        if size < 1e-8:
            return psi
    raise RuntimeError("Poisson iteration did not converge")


def threshold(stack, u2, **options):
    """u1 at which the front surface potential reaches psi_T."""
    front = stack["front"]
    return brentq(lambda u1: solve_poisson(stack, u1, u2, **options)[front] - psi_T,
                  -1.0, 4.0, xtol=1e-11)


def numeric_sensitivity(stack, u2, **options):
    d = 0.05
    return -(threshold(stack, u2 + d, **options)
             - threshold(stack, u2 - d, **options)) / (2 * d)


# ---- depletion charge only: slope formula on several geometries and dopings
for t1, ts, t2, dop in [(5, 40, 100, 2e23), (2, 10, 10, 1e23), (3, 80, 20, 5e22)]:
    trial = build_stack(t1 * nm, ts * nm, t2 * nm, dop)
    expected = sensitivity(*capacitances(t1 * nm, ts * nm, t2 * nm))
    found = numeric_sensitivity(trial, 0.5, carriers=False)
    assert abs(found / expected - 1) < 1e-5

C1, Cs, C2 = capacitances(t_ox, t_si, t_box)
gamma = sensitivity(C1, Cs, C2)
film = build_stack(t_ox, t_si, t_box, N_A)
half_charge = q * N_A * t_si / 2


def back_gate_for(psi2, psi1=psi_T):
    return (1 + Cs / C2) * psi2 - Cs / C2 * psi1 + half_charge / C2


def front_gate_for(psi1, psi2):
    return (1 + Cs / C1) * psi1 - Cs / C1 * psi2 + half_charge / C1


# ---- depleted window and thresholds in it
u2_low, u2_mid, u2_high = [back_gate_for(f * psi_T) for f in (0.0, 0.5, 1.0)]
vt_low, vt_mid, vt_high = [front_gate_for(psi_T, f * psi_T) for f in (0.0, 0.5, 1.0)]
for u2, vt, f in [(u2_low, vt_low, 0), (u2_mid, vt_mid, 0.5), (u2_high, vt_high, 1)]:
    assert abs(threshold(film, u2, carriers=False) - vt) < 1e-6
    assert abs(solve_poisson(film, vt, u2, carriers=False)[film["back"]]
               - f * psi_T) < 1e-6
w_max = np.sqrt(2 * eps_si * psi_T / (q * N_A))
assert t_si < w_max

# ---- electrons and holes included, inside and outside the window
inside = {f: numeric_sensitivity(film, back_gate_for(f * psi_T))
          for f in (0.25, 0.5, 0.75)}
assert abs(inside[0.25] / gamma - 1) < 0.06
assert abs(inside[0.5] / gamma - 1) < 0.06
assert abs(inside[0.75] / gamma - 1) < 0.12
accumulated = numeric_sensitivity(film, u2_low - 5)
inverted = numeric_sensitivity(film, u2_high + 5)
assert 0 < accumulated < 0.2 * gamma and 0 < inverted < 0.2 * gamma
vt_mid_carriers = threshold(film, u2_mid)
shift_one_volt = threshold(film, u2_mid + 0.5) - threshold(film, u2_mid - 0.5)

# ---- back interface traps
c_trap = q * 1e15               # 1e11 states per cm^2 and eV
gamma_trap = sensitivity(C1, Cs, C2, c_trap)
found = numeric_sensitivity(film, u2_mid, carriers=False, c_trap=c_trap)
assert abs(found / gamma_trap - 1) < 1e-5

# ---- threshold at fixed electron sheet density, classical and quantum
depth = np.linspace(0, t_si, 401)
dx = depth[1]
ladders = [(2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916))]
m_dos = (36 * 0.916 * 0.19 ** 2) ** (1 / 3) * m_e
N_c = 2 * (m_dos * const.k * temperature / (2 * np.pi * hbar ** 2)) ** 1.5


def back_potential(psi1, u2):
    return (u2 + Cs / C2 * psi1 - half_charge / C2) / (1 + Cs / C2)


def electron_sheet(psi1, u2, quantum):
    """Sheet density (m^-2) and centroid depth (m) in the depleted film."""
    field = (psi1 - back_potential(psi1, u2)) / t_si + half_charge / eps_si
    psi = psi1 - field * depth + q * N_A * depth ** 2 / (2 * eps_si)
    n_neutral = n_i ** 2 / N_A
    if not quantum:
        n = n_neutral * np.exp(psi / v_th)
        weight = np.full(len(depth), dx)
        weight[[0, -1]] = dx / 2
        total = np.sum(weight * n)
        return total, np.sum(weight * n * depth) / total
    total = moment = 0.0
    for valleys, m_z, m_plane in ladders:
        hop = hbar ** 2 / (2 * m_z * m_e * dx ** 2) / q
        levels, waves = eigh_tridiagonal(2 * hop - psi[1:-1],
                                         np.full(len(depth) - 3, -hop),
                                         select="i", select_range=(0, 39))
        states = valleys * m_plane * m_e * const.k * temperature / (np.pi * hbar ** 2)
        filled = n_neutral / N_c * states * np.exp(-levels / v_th)
        total += np.sum(filled)
        moment += np.sum(filled * (depth[1:-1] @ waves ** 2))
    return total, moment / total


sheet_target = electron_sheet(psi_T, u2_mid, False)[0]


def density_threshold(u2, quantum):
    psi1 = brentq(lambda p: np.log(electron_sheet(p, u2, quantum)[0] / sheet_target),
                  0.5, 1.3, xtol=1e-12)
    return front_gate_for(psi1, back_potential(psi1, u2)), psi1


centroid, gamma_density, vt_density = {}, {}, {}
for quantum in (False, True):
    vt_density[quantum], psi1 = density_threshold(u2_mid, quantum)
    x_c = electron_sheet(psi1, u2_mid, quantum)[1]
    d = 0.05
    found = -(density_threshold(u2_mid + d, quantum)[0]
              - density_threshold(u2_mid - d, quantum)[0]) / (2 * d)
    formula = (1 / C1 + x_c / eps_si) / (1 / C2 + (t_si - x_c) / eps_si)
    assert abs(found / formula - 1) < 1e-3
    centroid[quantum], gamma_density[quantum] = x_c, found
assert gamma_density[True] > gamma_density[False] > gamma

# ---- substrate used as back gate: light doping, then a heavily doped ground plane
n_light = 1e21
light = build_stack(t_ox, t_si, t_box, N_A, plate=(n_light, 3000 * nm, 500))
scan = np.linspace(-1.5, 1.5, 25)
scan_values = np.array([numeric_sensitivity(light, u2) for u2 in scan])
worst = int(np.argmin(scan_values))
w_light = np.sqrt(4 * eps_si * v_th * np.log(n_light / n_i) / (q * n_light))
c_light = eps_si / w_light
gamma_light = sensitivity(C1, Cs, C2 * c_light / (C2 + c_light))
# the estimate takes the maximum depletion width; at the lowest slope the layer is thinner
assert abs(scan_values[worst] / gamma_light - 1) < 0.3
heavy = build_stack(t_ox, t_si, t_box, N_A, plate=(1e24, 200 * nm, 20))
gamma_heavy = numeric_sensitivity(heavy, u2_mid)
assert 0.95 < gamma_heavy / inside[0.5] < 1.0

# ---- slowest lateral decay of a source or drain disturbance, back gate a metal plate
# (a depleted substrate under the BOX makes the decay length much longer)
c, eh = film["c"], film["eps"] * film["h"]
mass = (eh[1:] + eh[:-1]) / 2
k2 = eigh_tridiagonal((c[1:] + c[:-1]) / mass,
                      -c[1:-1] / np.sqrt(mass[1:] * mass[:-1]),
                      eigvals_only=True, select="i", select_range=(0, 0))[0]
decay = 1 / np.sqrt(k2)

# ---- vertical oxide fields at the window edges
front_field = [(vt - psi_T) / t_ox for vt in (vt_low, vt_high)]
box_field = [(u2_low - 0.0) / t_box, (u2_high - psi_T) / t_box]

area = 100                      # F/m^2 to uF/cm^2
mv = 1000
print(f"temperature: {temperature:.0f} K; kT/q: {v_th*mv:.2f} mV")
print(f"relative permittivity Si, SiO2: {eps_si/const.epsilon_0:.1f}, "
      f"{eps_ox/const.epsilon_0:.1f}")
print(f"front oxide, film, BOX: {t_ox/nm:.0f}, {t_si/nm:.0f}, {t_box/nm:.0f} nm")
print(f"film doping: {N_A/1e6:.1e} cm^-3; n_i: {n_i/1e6:.1e} cm^-3")
print(f"psi_T = 2 phi_F: {psi_T:.4f} V")
print(f"maximum depletion width: {w_max/nm:.1f} nm")
print(f"C1: {C1*area:.4f} uF/cm2")
print(f"Cs: {Cs*area:.4f} uF/cm2")
print(f"C2: {C2*area:.5f} uF/cm2")
print(f"Cs and C2 in series: {Cs*C2/(Cs+C2)*area:.5f} uF/cm2")
print(f"sensitivity magnitude, formula: {gamma*mv:.2f} mV/V")
print(f"u2 at psi2 = 0, psi_T/2, psi_T: {u2_low:.3f}, {u2_mid:.3f}, {u2_high:.3f} V")
print(f"V_T - V_FB1 at these: {vt_low:.4f}, {vt_mid:.4f}, {vt_high:.4f} V")
print(f"window width in V_G2: {u2_high-u2_low:.3f} V")
print(f"fall of V_T across window, depletion charge only: {(vt_low-vt_high)*mv:.1f} mV")
print("With electrons and holes, fixed psi1 (magnitudes):")
for f, value in inside.items():
    print(f"  nominal psi2/psi_T = {f:.2f}: {value*mv:.2f} mV/V")
print(f"  5 V below window (accumulated): {accumulated*mv:.2f} mV/V")
print(f"  5 V above window (inverted): {inverted*mv:.2f} mV/V")
print(f"  mid-window V_T - V_FB1: {vt_mid_carriers:.4f} V")
print(f"  V_T change for +1 V about mid-window: {shift_one_volt*mv:.2f} mV")
print(f"Fixed sheet density: {sheet_target/1e4:.2e} cm^-2")
for quantum, name in ((False, "classical"), (True, "quantum")):
    print(f"  {name} centroid: {centroid[quantum]/nm:.2f} nm")
    print(f"  {name} sensitivity: {gamma_density[quantum]*mv:.2f} mV/V")
print(f"  quantum rise of V_T: {(vt_density[True]-vt_density[False])*mv:.1f} mV")
print(f"Trap density: {c_trap/q/1e4:.1e} cm^-2 eV^-1")
print(f"  trap capacitance: {c_trap*area:.4f} uF/cm2")
print(f"  sensitivity with traps: {gamma_trap*mv:.2f} mV/V")
print(f"Light substrate doping: {n_light/1e6:.1e} cm^-3")
print(f"  its maximum depletion width: {w_light/nm:.0f} nm")
print(f"  lowest sensitivity in scan, Poisson: {scan_values[worst]*mv:.2f} mV/V")
print(f"  found at u2: {scan[worst]:.3f} V")
print(f"  series-capacitance estimate: {gamma_light*mv:.2f} mV/V")
print(f"Ground plane 1e18 cm^-3, mid-window: {gamma_heavy*mv:.2f} mV/V")
print(f"Front oxide field, window edges: {front_field[0]/1e8:.3f}, "
      f"{front_field[1]/1e8:.3f} MV/cm")
print(f"BOX field, window edges: {box_field[0]/1e8:.3f}, {box_field[1]/1e8:.3f} MV/cm")
print(f"Lateral decay length, metal back gate: {decay/nm:.1f} nm; gate length: {gate_length/nm:.0f} nm")
print(f"Decay factor to mid-channel: {np.exp(-gate_length/(2*decay)):.1e}")
print("all assertions hold")
```

Output:

```
temperature: 300 K; kT/q: 25.85 mV
relative permittivity Si, SiO2: 11.7, 3.9
front oxide, film, BOX: 5, 40, 100 nm
film doping: 2.0e+17 cm^-3; n_i: 1.0e+10 cm^-3
psi_T = 2 phi_F: 0.8692 V
maximum depletion width: 75.0 nm
C1: 0.6906 uF/cm2
Cs: 0.2590 uF/cm2
C2: 0.03453 uF/cm2
Cs and C2 in series: 0.03047 uF/cm2
sensitivity magnitude, formula: 44.12 mV/V
u2 at psi2 = 0, psi_T/2, psi_T: -4.663, -0.969, 2.725 V
V_T - V_FB1 at these: 1.2880, 1.1250, 0.9620 V
window width in V_G2: 7.388 V
fall of V_T across window, depletion charge only: 326.0 mV
With electrons and holes, fixed psi1 (magnitudes):
  nominal psi2/psi_T = 0.25: 43.40 mV/V
  nominal psi2/psi_T = 0.50: 42.86 mV/V
  nominal psi2/psi_T = 0.75: 41.13 mV/V
  5 V below window (accumulated): 1.62 mV/V
  5 V above window (inverted): 0.81 mV/V
  mid-window V_T - V_FB1: 1.1321 V
  V_T change for +1 V about mid-window: -42.85 mV
Fixed sheet density: 3.12e+10 cm^-2
  classical centroid: 1.61 nm
  classical sensitivity: 49.10 mV/V
  quantum centroid: 3.31 nm
  quantum sensitivity: 54.38 mV/V
  quantum rise of V_T: 31.1 mV
Trap density: 1.0e+11 cm^-2 eV^-1
  trap capacitance: 0.0160 uF/cm2
  sensitivity with traps: 41.83 mV/V
Light substrate doping: 1.0e+15 cm^-3
  its maximum depletion width: 877 nm
  lowest sensitivity in scan, Poisson: 13.10 mV/V
  found at u2: -0.250 V
  series-capacitance estimate: 12.32 mV/V
Ground plane 1e18 cm^-3, mid-window: 42.19 mV/V
Front oxide field, window edges: 0.837, 0.186 MV/cm
BOX field, window edges: -0.466, 0.186 MV/cm
Lateral decay length, metal back gate: 43.0 nm; gate length: 1000 nm
Decay factor to mid-channel: 8.9e-06
all assertions hold
```
